**Negative-binomial breakdown survival and its area scaling**

The program tests the survival law \(S=(1+\mu/\alpha)^{-\alpha}\), where \(\mu=Ac_0(t/t_0)^\beta\) is the mean breakdown count in area \(A\), \(c_0\) is the mean site density, \(t_0\) is the cell trapping time scale and \(\alpha\) is the shape of the gamma-distributed density factor \(G\). It asserts agreement of the survival law, count distribution, survivor mean and local Weibull slope with numerical averages over \(G\). Lifetimes at fixed failed fraction, both true and predicted by weakest-link scaling, are compared with root finding on those averages. A simulation of individual cell trapping times tests four-block devices with shared and with independent \(G\). The output shows that 10 mm² within one cluster has a survival of 0.0278 at 1000 s, while weakest-link scaling from 1 mm² gives 0.0003. Independent blocks follow weakest-link scaling within sampling error. When \(G\) multiplies the trap density instead of the site density, the survival at \(\mu=1\) changes from 0.444 to 0.680, and the limiting tail exponent in \(\mu\) from −2 to −2/3. The latter limit is approached slowly, and the program evaluates it near \(\mu=10^9\).

## Check in Python

```python
# Result under test: if breakdown-capable sites have areal density G*c0, with G
# gamma-distributed (mean 1, shape alpha) and shared over the area A, then
#     S(A,t) = (1 + mu/alpha)**(-alpha),   mu = A*c0*(t/t0)**beta,
# and areas sharing G do not follow weakest-link scaling S(r*A) = S(A)**r.
# A site is a column of n_cells cells; it fails when every cell holds a trap.
# One cell is trapped by time t with probability (t/t0)**m; beta = n_cells*m.
# mu: mean breakdown count; F: failed fraction; r: area ratio.
import numpy as np
from scipy.optimize import brentq
from scipy.special import gammaln, gamma

LOG_G = np.linspace(-60.0, 5.0, 40001)
G_GRID = np.exp(LOG_G)
STEP = LOG_G[1] - LOG_G[0]


def gamma_average(values, shape):
    """Average over G of values given on G_GRID (trapezoid rule in ln G)."""
    log_weight = (shape * np.log(shape) - gammaln(shape)
                  + shape * LOG_G - shape * G_GRID)
    return float(np.sum(np.exp(log_weight) * values) * STEP)


def survival_quad(mu, shape):
    return gamma_average(np.exp(-mu * G_GRID), shape)


def survival(mu, shape):
    return (1.0 + mu / shape) ** (-shape)


alpha, n_cells, m = 2.0, 3, 0.5
beta = n_cells * m
c0, t0, area = 1.0e6, 1.0e7, 1.0      # mm^-2, s, mm^2


def mean_count(A, t):
    return A * c0 * (t / t0) ** beta


def local_slope(mu, shape):
    x = mu / shape
    return beta * x / ((1 + x) * np.log1p(x))


def quantile(F, A):
    return t0 * (alpha * ((1 - F) ** (-1 / alpha) - 1) / (A * c0)) ** (1 / beta)


def quantile_weakest(F, A, r):
    """Life of area r*A predicted from data on A by weakest-link scaling."""
    u = alpha * ((1 - F) ** (-1 / (r * alpha)) - 1)
    return t0 * (u / (A * c0)) ** (1 / beta)


# Survival, survivor selection and Weibull slope against quadrature
for shape in (0.7, 2.0, 5.3):
    assert abs(gamma_average(np.ones_like(G_GRID), shape) - 1) < 1e-10
    for mu in (0.03, 1.0, 20.0):
        s_q = survival_quad(mu, shape)
        assert abs(s_q / survival(mu, shape) - 1) < 1e-8
        survivor_mean = gamma_average(G_GRID * np.exp(-mu * G_GRID), shape) / s_q
        assert abs(survivor_mean * (1 + mu / shape) - 1) < 1e-8
        d = 1e-4
        hazard = -(np.log(survival_quad(mu * (1 + d), shape))
                   - np.log(survival_quad(mu * (1 - d), shape))) / (2 * d * mu)
        assert abs(hazard / survivor_mean - 1) < 1e-5
        w = [np.log(-np.log(survival_quad(mu * np.exp(beta * e), shape)))
             for e in (-d, d)]
        assert abs((w[1] - w[0]) / (2 * d) - local_slope(mu, shape)) < 1e-5

# Full count distribution, its mean and its variance
shape, mu = 1.7, 3.0
counts = np.arange(0, 121)
pmf = np.array([gamma_average(np.exp(k * np.log(mu * G_GRID) - mu * G_GRID
                                     - gammaln(k + 1)), shape) for k in counts])
pmf_formula = np.exp(gammaln(counts + shape) - gammaln(counts + 1)
                     - gammaln(shape) + counts * np.log(mu / shape)
                     - (counts + shape) * np.log1p(mu / shape))
assert np.max(np.abs(pmf - pmf_formula)) < 1e-10
mean_k = np.sum(counts * pmf)
var_k = np.sum(counts ** 2 * pmf) - mean_k ** 2
assert abs(mean_k - mu) < 1e-6 and abs(var_k - (mu + mu ** 2 / shape)) < 1e-6

# Poisson limit with its leading correction
big = 1.0e4
correction = (survival_quad(1.0, big) - np.exp(-1.0)) * big
assert abs(correction / (np.exp(-1.0) / 2) - 1) < 1e-3

# Area scaling: inequality and small-count departure
for shape in (0.7, 2.0, 5.3):
    for mu in (0.01, 0.3, 3.0):
        for r in (2, 10):
            assert survival_quad(r * mu, shape) > survival_quad(mu, shape) ** r
    mu, r = 1e-4, 10
    gap = survival_quad(r * mu, shape) - survival_quad(mu, shape) ** r
    assert abs(gap / (r * (r - 1) * mu ** 2 / (2 * shape)) - 1) < 0.01

# Quantiles, true and weakest-link, against root finding on the quadrature
for F in (1e-4, 0.1, 0.5):
    for r in (0.1, 10.0):
        true_root = np.exp(brentq(lambda y: survival_quad(
            mean_count(r * area, np.exp(y)), alpha) - (1 - F),
            np.log(1e-2), np.log(1e6), xtol=1e-12))
        weak_root = np.exp(brentq(lambda y: r * np.log(survival_quad(
            mean_count(area, np.exp(y)), alpha)) - np.log(1 - F),
            np.log(1e-2), np.log(1e6), xtol=1e-12))
        assert abs(true_root / quantile(F, r * area) - 1) < 1e-6
        assert abs(weak_root / quantile_weakest(F, area, r) - 1) < 1e-6
        assert (weak_root < true_root) == (r > 1)

# Simulation of individual cell trapping times in devices of several blocks
rng = np.random.default_rng(12345)
devices, blocks, sites_per_block = 20000, 4, 25.0


def simulate_block_lives(shared):
    """Block breakdown times in units of t0."""
    columns = 1 if shared else blocks
    G = rng.gamma(alpha, 1 / alpha, size=(devices, columns))
    G = np.broadcast_to(G, (devices, blocks))
    site_counts = rng.poisson(G * sites_per_block).ravel()
    owner = np.repeat(np.arange(devices * blocks), site_counts)
    cell_times = rng.random((owner.size, n_cells)) ** (1 / m)
    lives = np.full(devices * blocks, np.inf)
    np.minimum.at(lives, owner, cell_times.max(axis=1))
    return lives.reshape(devices, blocks)


lives_shared = simulate_block_lives(True)
lives_indep = simulate_block_lives(False)
sim = {}
for mu_block in (0.2, 0.5, 1.5):
    t_rel = (mu_block / sites_per_block) ** (1 / beta)
    one = np.mean(lives_shared[:, 0] > t_rel)
    all_shared = np.mean(lives_shared.min(axis=1) > t_rel)
    all_indep = np.mean(lives_indep.min(axis=1) > t_rel)
    expected = (survival(mu_block, alpha), survival(blocks * mu_block, alpha),
                survival(mu_block, alpha) ** blocks)
    for found, s in zip((one, all_shared, all_indep), expected):
        assert abs(found - s) < 5 * np.sqrt(s * (1 - s) / devices)
    sim[mu_block] = (one, all_shared, all_indep, expected)

# Gamma-distributed trap density: path density scales as G**n_cells
moment = gamma_average(G_GRID ** n_cells, alpha)
assert abs(moment / (gamma(alpha + n_cells) / gamma(alpha)
                     / alpha ** n_cells) - 1) < 1e-8


def survival_trap(mu):
    return gamma_average(np.exp(-mu * G_GRID ** n_cells / moment), alpha)


tail_trap = np.log(survival_trap(2e9) / survival_trap(1e9)) / np.log(2)
tail_site = np.log(survival_quad(2e5, alpha) / survival_quad(1e5, alpha)) / np.log(2)
assert abs(tail_trap + alpha / n_cells) < 0.01
assert abs(tail_site + alpha) < 0.01
assert abs(survival_trap(1.0) - survival(1.0, alpha)) > 0.02

# Tangent at the median of the Weibull plot, extrapolated to small F
t_med = quantile(0.5, area)
slope_med = local_slope(mean_count(area, t_med), alpha)
F_low = 1e-4
t_tangent = t_med * (-np.log1p(-F_low) / np.log(2)) ** (1 / slope_med)
assert t_tangent < quantile(F_low, area)

print(f"shape alpha = {alpha:.1f}; cells per column n = {n_cells}; m = {m:.1f}")
print(f"beta = {beta:.2f}; c0 = {c0:.1e} mm^-2; t0 = {t0:.1e} s")
print(f"test area A = {area:.1f} mm^2")
tau = t0 * (area * c0) ** (-1 / beta)
print(f"time at which mu = 1 for A: {tau:.1f} s")
print("t (s) | mu | S | Poisson S | local slope | survivor mean G")
for t in (100.0, 300.0, 1000.0, 3000.0, 10000.0):
    mu = mean_count(area, t)
    print(f"{t:7.0f} | {mu:.4f} | {survival(mu, alpha):.5f} | {np.exp(-mu):.3e}"
          f" | {local_slope(mu, alpha):.4f} | {1 / (1 + mu / alpha):.4f}")
print("Area 10 mm^2 in the same cluster: t (s) | true S | weakest-link S")
for t in (30.0, 100.0, 300.0, 1000.0):
    print(f"{t:7.0f} | {survival(mean_count(10 * area, t), alpha):.5f}"
          f" | {survival(mean_count(area, t), alpha) ** 10:.5f}")
H1 = -np.log(survival(mean_count(area, 1000.0), alpha))
H10 = -np.log(survival(mean_count(10 * area, 1000.0), alpha))
print(f"at 1000 s: H(A) = {H1:.4f}; H(10A) = {H10:.4f}; 10 H(A) = {10 * H1:.4f}")
print(f"at 1000 s: H(10A)/(10 H(A)) = {H10 / (10 * H1):.4f}")
print(f"Weibull-plot shift = {np.log(H10 / H1):.4f}; ln 10 = {np.log(10):.4f}")
print("Lives: area (mm^2) | F | true (s) | weakest-link (s) | ratio WL/true")
for r in (10.0, 0.1):
    for F in (1e-4, 0.1, 0.5):
        a, b = quantile(F, r * area), quantile_weakest(F, area, r)
        print(f"{r * area:5.1f} | {F:.4f} | {a:.4g} | {b:.4g} | {b / a:.4f}")
print(f"true life ratio t_F(10A)/t_F(A) = {quantile(.5, 10 * area) / t_med:.4f}")
print(f"median life of A = {t_med:.1f} s; slope there = {slope_med:.4f}")
print(f"F = 1e-4 life of A: true {quantile(F_low, area):.3f} s,"
      f" median tangent {t_tangent:.3f} s")
print(f"Simulation: {devices} devices, {blocks} blocks,"
      f" {sites_per_block:.0f} mean sites per block")
print("block mu | one block | all, shared G | all, independent G")
for mu_block, (one, sh, ind, ex) in sim.items():
    print(f"{mu_block:.1f} simulated | {one:.4f} | {sh:.4f} | {ind:.4f}")
    print(f"{mu_block:.1f} formula   | {ex[0]:.4f} | {ex[1]:.4f} | {ex[2]:.4f}")
print(f"S at mean count 1: gamma sites {survival(1.0, alpha):.4f},"
      f" gamma traps {survival_trap(1.0):.4f}")
print(f"tail exponent in mu: gamma sites {tail_site:.4f},"
      f" gamma traps {tail_trap:.4f}")
print("PASS")
```

Printed output:

```
shape alpha = 2.0; cells per column n = 3; m = 0.5
beta = 1.50; c0 = 1.0e+06 mm^-2; t0 = 1.0e+07 s
test area A = 1.0 mm^2
time at which mu = 1 for A: 1000.0 s
t (s) | mu | S | Poisson S | local slope | survivor mean G
    100 | 0.0316 | 0.96911 | 9.689e-01 | 1.4883 | 0.9844
    300 | 0.1643 | 0.85392 | 8.485e-01 | 1.4423 | 0.9241
   1000 | 1.0000 | 0.44444 | 3.679e-01 | 1.2332 | 0.6667
   3000 | 5.1962 | 0.07724 | 5.538e-03 | 0.8459 | 0.2779
  10000 | 31.6228 | 0.00354 | 1.847e-14 | 0.4999 | 0.0595
Area 10 mm^2 in the same cluster: t (s) | true S | weakest-link S
     30 | 0.95000 | 0.94943
    100 | 0.74559 | 0.73070
    300 | 0.30137 | 0.20615
   1000 | 0.02778 | 0.00030
at 1000 s: H(A) = 0.8109; H(10A) = 3.5835; 10 H(A) = 8.1093
at 1000 s: H(10A)/(10 H(A)) = 0.4419
Weibull-plot shift = 1.4859; ln 10 = 2.3026
Lives: area (mm^2) | F | true (s) | weakest-link (s) | ratio WL/true
 10.0 | 0.0001 | 0.4642 | 0.4642 | 1.0000
 10.0 | 0.1000 | 48.92 | 48.14 | 0.9842
 10.0 | 0.5000 | 190 | 170.7 | 0.8983
  0.1 | 0.0001 | 10 | 10 | 1.0002
  0.1 | 0.1000 | 1054 | 1244 | 1.1802
  0.1 | 0.5000 | 4094 | 1.566e+04 | 3.8261
true life ratio t_F(10A)/t_F(A) = 0.2154
median life of A = 882.1 s; slope there = 1.2677
F = 1e-4 life of A: true 2.155 s, median tangent 0.824 s
Simulation: 20000 devices, 4 blocks, 25 mean sites per block
block mu | one block | all, shared G | all, independent G
0.2 simulated | 0.8272 | 0.5098 | 0.4677
0.2 formula   | 0.8264 | 0.5102 | 0.4665
0.5 simulated | 0.6404 | 0.2505 | 0.1699
0.5 formula   | 0.6400 | 0.2500 | 0.1678
1.5 simulated | 0.3286 | 0.0631 | 0.0123
1.5 formula   | 0.3265 | 0.0625 | 0.0114
S at mean count 1: gamma sites 0.4444, gamma traps 0.6800
tail exponent in mu: gamma sites -2.0000, gamma traps -0.6660
PASS
```
